# The Landau–Silin equation and static screening

A weak, slowly varying potential applied to an electron liquid displaces charge, and the displaced charge adds a potential of its own. The Landau–Silin equation describes this feedback, and its static solution ties screening to a compressibility. At each **Predict**, work out the next step before reading on.

## 1. Conventions and premises

An electron has mass $m$ and charge $-q_e$, with $q_e>0$. We write $e^2=q_e^2/(4\pi\varepsilon_0)$, so that in Gaussian units $e$ is the elementary charge. The Coulomb energy $e^2/r$ of two electrons has the Fourier transform

$$v_q=\frac{4\pi e^2}{q^2}.$$

Every potential $U$ is the potential energy of one electron. Disturbances vary as $e^{i(\mathbf q\cdot\mathbf r-\omega t)}$. The frequency carries a small positive imaginary part, so the perturbation is switched on from the remote past.

**P1. System.** The liquid is three-dimensional, isotropic, unpolarized and at zero temperature. Its mean density $n$ is neutralized by a uniform positive background, which stays fixed while the liquid responds. The applied potential $U_{\rm ext}$ acts equally on both spins.

**P2. Quasiparticles.** The liquid is a normal Fermi liquid. Its low-lying states are described by a distribution $n_{\mathbf p}$ of quasiparticles of charge $-q_e$, equal in number to the electrons. In the ground state $n^0_{\mathbf p}=\theta(\mu-E_p)$, where $E_p$ is the quasiparticle energy and $\mu$ the chemical potential. The Fermi momentum is $p_F=\hbar k_F$, with $k_F^3=3\pi^2n$. The slope of $E_p$ at $p_F$ defines the Fermi velocity and the effective mass, $v_F=p_F/m^*$.

**P3. Silin's splitting.** The interaction energy of a disturbance is the electrostatic energy of its net charge density plus a short-range part. The short-range part is described by a Landau function $f$ that has a finite limit as $q\to0$ and is replaced by that limit. Exchange and correlation are contained in $f$ and $E_p$.

**P4. Slow, weak disturbances.** We take $q\ll k_F$ and $\hbar|\omega|\ll p_Fv_F$. The distribution obeys the classical Liouville equation, with the local quasiparticle energy as Hamiltonian and no collision term. We work to first order in $U_{\rm ext}$.

**P5. Positivity.** The Landau parameters defined below satisfy $1+F_l^s/(2l+1)>0$ for every $l$.

## 2. Sums over the Fermi surface

Abbreviate the sum over states per unit volume, with both spins, as

$$\int_{\mathbf p}\equiv2\int\frac{d^3p}{(2\pi\hbar)^3}.$$

A change $\delta n_{\mathbf p}$ of the distribution changes the density by $\delta n=\int_{\mathbf p}\delta n_{\mathbf p}$. Let $\langle\cdots\rangle$ denote the average over the direction $\hat{\mathbf p}$. Near the Fermi surface $d^3p=p_F^2\,d\Omega\,dE_p/v_F$, so any function $h$ of direction obeys

$$\int_{\mathbf p}\delta(E_p-\mu)\,h(\hat{\mathbf p})=N^*\langle h\rangle,\qquad N^*=\frac{p_F^2}{\pi^2\hbar^3v_F}=\frac{m^*k_F}{\pi^2\hbar^2}=\frac{3n}{m^*v_F^2}.\tag{1}$$

Here $N^*\equiv N^*(0)$ is the quasiparticle density of states at the Fermi level, per unit volume and for both spins.

By P1 the two spins are disturbed equally, so $f$ enters through its spin average $f^s=(f_{\uparrow\uparrow}+f_{\uparrow\downarrow})/2$. On the Fermi surface, isotropy makes $f^s$ a function of the angle between the two momenta. Its expansion in Legendre polynomials defines the dimensionless Landau parameters:

$$N^*f^s(\hat{\mathbf p},\hat{\mathbf p}')=\sum_{l\ge0}F_l^s\,P_l(\hat{\mathbf p}\cdot\hat{\mathbf p}').\tag{2}$$

## 3. The local quasiparticle energy

> **Predict.** Suppose you added the Coulomb interaction $v_q$ to $f^s$ in Eq. (2). Which Landau parameter would change, and would it have a limit as $q\to0$?

Since $v_q$ does not depend on the directions of the momenta, it would enter the $l=0$ term and turn $F_0^s$ into $F_0^s+N^*v_q$. This diverges as $1/q^2$. The Coulomb term must therefore keep its dependence on $q$, and P3 treats it separately. To second order, the energy of a disturbance is

$$\begin{aligned}\delta\mathcal E={}&\int d^3r\left[\int_{\mathbf p}(E_p+U_{\rm ext})\,\delta n_{\mathbf p}+\frac12\int_{\mathbf p}\int_{\mathbf p'}f^s\,\delta n_{\mathbf p}\,\delta n_{\mathbf p'}\right]\\&+\frac12\int d^3r\,d^3r'\,\frac{e^2\,\delta n(\mathbf r)\,\delta n(\mathbf r')}{|\mathbf r-\mathbf r'|}.\end{aligned}\tag{3}$$

The last term contains $\delta n$ rather than the full density because the background cancels the mean charge.

The local energy $\tilde E_{\mathbf p}$ of a quasiparticle is the functional derivative of Eq. (3) with respect to $\delta n_{\mathbf p}(\mathbf r)$. Each quadratic term is symmetric in its two factors, so differentiation removes the factor $1/2$. The Coulomb integral is a convolution and becomes a product in Fourier space. Writing $\tilde E_{\mathbf p}=E_p+\delta E_{\mathbf p}$, we find

$$\delta E_{\mathbf p}=U+\int_{\mathbf p'}f^s\,\delta n_{\mathbf p'},\tag{4}$$

$$U=U_{\rm ext}+v_q\,\delta n.\tag{5}$$

Equation (5) is Poisson's equation in Fourier form. The total potential $U$ is that of the applied and the induced charges together.

## 4. The kinetic equation

By P4, a quasiparticle moves with velocity $\nabla_{\mathbf p}\tilde E_{\mathbf p}$ under the force $-\nabla_{\mathbf r}\tilde E_{\mathbf p}$, and the distribution is constant along its path:

$$\frac{\partial n_{\mathbf p}}{\partial t}+\nabla_{\mathbf p}\tilde E_{\mathbf p}\cdot\nabla_{\mathbf r}n_{\mathbf p}-\nabla_{\mathbf r}\tilde E_{\mathbf p}\cdot\nabla_{\mathbf p}n_{\mathbf p}=0.\tag{6}$$

> **Predict.** Each of the two products contains one factor that vanishes in the ground state. Identify it, and decide what may replace the other factor at first order.

The ground state is uniform, so both spatial gradients are already of first order. Their partners may be taken at zeroth order. With $\mathbf v=\nabla_{\mathbf p}E_p$, these are

$$\nabla_{\mathbf p}\tilde E_{\mathbf p}\to\mathbf v,\qquad\nabla_{\mathbf p}n_{\mathbf p}\to-\mathbf v\,\delta(E_p-\mu).$$

For a plane wave, $\partial/\partial t\to-i\omega$ and $\nabla_{\mathbf r}\to i\mathbf q$. Equation (6) becomes

$$-i\omega\,\delta n_{\mathbf p}+i\,\mathbf q\cdot\mathbf v\,\delta n_{\mathbf p}+i\,\mathbf q\cdot\mathbf v\,\delta(E_p-\mu)\,\delta E_{\mathbf p}=0.$$

Divide by $-i$ and insert Eqs. (4) and (5). The result is the **Landau–Silin equation** for a longitudinal disturbance:

$$\boxed{(\omega-\mathbf q\cdot\mathbf v)\,\delta n_{\mathbf p}=\mathbf q\cdot\mathbf v\,\delta(E_p-\mu)\left[U_{\rm ext}+v_q\,\delta n+\int_{\mathbf p'}f^s\,\delta n_{\mathbf p'}\right]}\tag{7}$$

The delta function confines the driven disturbance to the Fermi surface. We therefore write

$$\delta n_{\mathbf p}=\delta(E_p-\mu)\,\nu(\hat{\mathbf p}).$$

Expanding $\theta(\mu+\nu-E_p)$ to first order shows what $\nu$ means: the Fermi surface moves outward by the momentum $\nu/v_F$ in the direction $\hat{\mathbf p}$.

Introduce $x=\hat{\mathbf p}\cdot\hat{\mathbf q}$ and $s=\omega/(qv_F)$. The driving term and the interaction are both symmetric under rotations about $\mathbf q$, so the driven solution depends on direction through $x$. Expand it as $\nu=\sum_l\nu_lP_l(x)$. The addition theorem and the orthogonality of the Legendre polynomials give, for the average over $\hat{\mathbf p}'$,

$$\big\langle P_l(\hat{\mathbf p}\cdot\hat{\mathbf p}')\,P_{l'}(x')\big\rangle'=\frac{\delta_{ll'}}{2l+1}P_l(x).$$

With Eqs. (1) and (2), Eq. (7) now takes the form

$$(s-x)\,\nu=x\,\delta E,\qquad\delta E=U+\sum_l\frac{F_l^s}{2l+1}\,\nu_lP_l(x),\tag{8}$$

and the density change is $\delta n=N^*\langle\nu\rangle=N^*\nu_0$.

## 5. The proper response and the dielectric function

> **Predict.** The charge $e$ does not appear explicitly in Eq. (8). Where has it gone, and what does that imply for the ratio $\delta n/U$?

The Coulomb interaction is inside $U$. Equation (8) is thus the equation of a neutral Fermi liquid with parameters $m^*$ and $F_l^s$, driven by the potential $U$. It is linear, so $\delta n$ is proportional to $U$, with a coefficient that does not contain $v_q$. This coefficient is the **proper response** $\chi_{\rm p}$. The **full response** $\chi$ refers to the applied potential:

$$\delta n=\chi_{\rm p}\,U=\chi\,U_{\rm ext}.$$

The dielectric function is defined by $U=U_{\rm ext}/\varepsilon$. Substituting $\delta n=\chi_{\rm p}U$ in Eq. (5) gives $U(1-v_q\chi_{\rm p})=U_{\rm ext}$. Hence

$$\varepsilon(q,\omega)=1-v_q\,\chi_{\rm p}(q,\omega),\qquad\chi=\frac{\chi_{\rm p}}{1-v_q\chi_{\rm p}}.\tag{9}$$

The task has separated into two parts. We solve the short-range problem for $\chi_{\rm p}$, and Eq. (9) then supplies the electrostatics.

## 6. The static solution

> **Predict.** Set $\omega=0$ at fixed $q$. Is the Fermi surface distorted, or does it stay spherical? Which Landau parameters survive in $\chi_{\rm p}$?

At $s=0$, Eq. (8) reads $x(\nu+\delta E)=0$. Thus $\nu=-\delta E$ for every $x\ne0$, and the single point $x=0$ does not affect the Legendre coefficients. This is local equilibrium, since to first order

$$n^0_{\mathbf p}-\delta(E_p-\mu)\,\delta E_{\mathbf p}=\theta(\mu-\tilde E_{\mathbf p}).$$

Comparing the coefficients of $P_l$ in $\nu+\delta E=0$ gives

$$\left(1+\frac{F_l^s}{2l+1}\right)\nu_l=-U\,\delta_{l0}.$$

By P5 none of the brackets vanishes. Therefore $\nu_l=0$ for $l\ge1$, and $\nu_0=-U/(1+F_0^s)$. The Fermi surface stays spherical, with a radius that varies from place to place. Multiplying $\nu_0$ by $N^*$ gives

$$\chi_{\rm p}(q\to0,0)=-\frac{N^*}{1+F_0^s}.\tag{10}$$

The sign says that electrons leave the regions where their potential energy is raised.

## 7. The proper compressibility

> **Predict.** Equation (10) is a density change per unit energy, like $dn/d\mu$. In a uniform compression, what must the background do if the Coulomb term is to stay out of $d\mu/dn$?

The background must be compressed together with the electrons. The net charge density then remains zero, and by P3 the electrostatic term is absent. The compressibility of this neutral process, with the mean electrostatic potential as the zero of energy, is the **proper compressibility** $\kappa$. For a pressure $P$, the Gibbs–Duhem relation at zero temperature is $dP=n\,d\mu$, so

$$\kappa\equiv\frac1n\frac{dn}{dP}=\frac1{n^2}\frac{dn}{d\mu}.$$

To find $d\mu/dn$, enlarge the Fermi sphere by $\delta p_F$. This is the disturbance $\nu=v_F\,\delta p_F$, and by Eq. (1) it adds the density $\delta n=N^*v_F\,\delta p_F$.

The chemical potential is the energy of a quasiparticle on the new Fermi surface, and it changes for two reasons. Moving outward along $E_p$ adds $v_F\,\delta p_F=\delta n/N^*$. The interaction with the added quasiparticles contributes the second term of Eq. (4), whose angular average selects $l=0$ and equals $F_0^s\,\delta n/N^*$. The sum is

$$\delta\mu=\frac{1+F_0^s}{N^*}\,\delta n,\qquad\text{so}\qquad n^2\kappa=\frac{N^*}{1+F_0^s}.\tag{11}$$

Comparison with Eq. (10) gives the **compressibility sum rule**:

$$\chi_{\rm p}(q\to0,0)=-n^2\kappa.\tag{12}$$

A free gas of the same density has the same $k_F$, the mass $m$ and no Landau interaction. Its density of states is $N_0=mk_F/(\pi^2\hbar^2)$, and its compressibility is $\kappa_0=N_0/n^2$. Since $N^*/N_0=m^*/m$,

$$\frac{\kappa}{\kappa_0}=\frac{m^*/m}{1+F_0^s}.\tag{13}$$

## 8. Static screening

> **Predict.** Combine Eqs. (9) and (12). At a given density, does a more compressible liquid screen more strongly or more weakly?

The combination gives $\varepsilon=1+4\pi e^2n^2\kappa/q^2$, so, at a given density, a more compressible liquid screens more strongly. Define the Thomas–Fermi wave number by the free-gas value of the coefficient:

$$q_{\rm TF}^2=4\pi e^2N_0=\frac{4k_F}{\pi a_0},\qquad a_0=\frac{\hbar^2}{me^2}.$$

Under premises P1 to P5 the result is

$$\boxed{\varepsilon(q\to0,0)=1+\frac{q_s^2}{q^2},\qquad q_s^2=\frac{4\pi e^2N^*}{1+F_0^s}=q_{\rm TF}^2\,\frac{\kappa}{\kappa_0}}\tag{14}$$

P5 makes $q_s^2$ positive. Adding a term $bq^2$ to $\chi_{\rm p}$ would shift $\varepsilon$ by the constant $-4\pi e^2b$. It would leave the limit $q^2\varepsilon\to q_s^2$ unchanged, and this limit is what the compressibility fixes.

> **Predict.** Insert a weak positive point charge $Zq_e$. Does the total number of electrons that it attracts depend on $\kappa$?

The charge produces $U_{\rm ext}=-Zv_q$. Equations (9), (12) and (14) give

$$U=-\frac{4\pi Ze^2}{q^2+q_s^2},\qquad\delta n=Z\,\frac{q_s^2}{q^2+q_s^2}.\tag{15}$$

The total number of attracted electrons is the $q\to0$ limit of $\delta n$. It equals $Z$ for any positive $\kappa$, so the charge is completely screened. The expression for $U$ is the Fourier transform of $-Ze^2e^{-q_sr}/r$, and $1/q_s$ is accordingly called the screening length. Premise P4 covers the components of this potential with $q\ll k_F$.

The full static response follows from Eqs. (9) and (10):

$$\chi(q,0)=-\frac{N^*}{1+F_0^s+N^*v_q}\;\longrightarrow\;-\frac{q^2}{4\pi e^2}\quad(q\to0).\tag{16}$$

The combination $F_0^s+N^*v_q$ of Section 3 has reappeared. The full response vanishes as $q\to0$, because compressing the electrons against a fixed background costs an electrostatic energy that grows as $1/q^2$. The compressibility is therefore the long-wavelength limit of $-\chi_{\rm p}/n^2$, and cannot be replaced by that of $-\chi/n^2$.

## 9. The order of the limits

> **Predict.** Equation (8) contains $q$ and $\omega$ through their ratio $s$. Will sending $q\to0$ at fixed $\omega$ reproduce Eq. (10)?

To answer in closed form, take $F_l^s=0$ for $l\ge2$ in this section. Write Eq. (8) as $s\nu=x(\nu+\delta E)$ and average over directions. Since $\langle xP_l\rangle=\delta_{l1}/3$, this yields the continuity equation

$$s\,\nu_0=\frac13\left(1+\frac{F_1^s}{3}\right)\nu_1.$$

Use it to eliminate $\nu_1$ from $\delta E$. Equation (8) then gives

$$\nu=\frac{x}{s-x}\left[U+F_0^s\nu_0+\frac{F_1^s\,s\,x}{1+F_1^s/3}\,\nu_0\right].$$

A second average requires the function

$$g(s)=\frac12\int_{-1}^1\frac{x\,dx}{x-s}=1-\frac s2\ln\frac{s+1}{s-1}.$$

By definition $\langle x/(s-x)\rangle=-g$. The identity $x^2/(s-x)=-x+sx/(s-x)$ gives $\langle x^2/(s-x)\rangle=-sg$. Solving the averaged equation for $\nu_0$, we obtain

$$\chi_{\rm p}=-\frac{N^*g(s)}{1+\left[F_0^s+\dfrac{F_1^s\,s^2}{1+F_1^s/3}\right]g(s)}.\tag{17}$$

For slow switching, put $s=i\eta$ with $\eta>0$. Then $g=1-\eta\arctan(1/\eta)$, which tends to 1 as $\eta\to0$, and Eq. (17) returns Eq. (10).

For large $s$, expanding the integrand in $x/s$ gives $g\to-1/(3s^2)$. The denominator of Eq. (17) tends to $1/(1+F_1^s/3)$. With $N^*v_F^2/3=n/m^*$ from Eq. (1),

$$\chi_{\rm p}\to\left(1+\frac{F_1^s}{3}\right)\frac{nq^2}{m^*\omega^2}.$$

For a Galilean-invariant liquid, Landau's relation $m^*/m=1+F_1^s/3$ holds. In the range $qv_F\ll\omega\ll p_Fv_F/\hbar$ we then have

$$\varepsilon=1-\frac{\omega_p^2}{\omega^2},\qquad\omega_p^2=\frac{4\pi ne^2}{m}.$$

Both $m^*$ and $F_0^s$ have dropped out, so the two limits do not commute. Equation (14) belongs to the order $\omega\to0$ first and $q\to0$ afterwards.

## 10. Numerical illustration: an electron gas at the density of aluminium

Represent the conduction electrons of aluminium by the liquid of P1 with $r_s$ = 2.07, where $1/n=(4\pi/3)(r_sa_0)^3$. This gives $n$ = 1.82 × 10²³ cm⁻³ and $k_F$ = 17.5 nm⁻¹.

For the interaction, take the assumed model parameters $m^*/m$ = 0.95 and $F_0^s$ = −0.4. Landau's relation then gives $F_1^s$ = −0.15, and with the higher parameters set to zero P5 is satisfied. The results that rest on these parameters are the model's, not measured properties of aluminium.

Apply a static sinusoidal potential of amplitude $U_{\rm ext}$ = 1 eV, with $q/k_F$ = 0.1.

> **Predict.** The assumed mass is below $m$, and $F_0^s$ is negative. Which effect wins in $q_s$? Which changes more from its Thomas–Fermi value, $U$ or $\delta n$?

Equation (13) gives $\kappa/\kappa_0$ = 1.58. The negative $F_0^s$ outweighs the smaller mass, and $q_s/q_{\rm TF}$ = 1.26. The table follows from Eqs. (1), (11) and (14), with $U=U_{\rm ext}/\varepsilon$ and $\delta n=-n^2\kappa U$. Its Thomas–Fermi column uses $m^*=m$ and $F_0^s=0$.

| Quantity | Thomas–Fermi | Model Fermi liquid |
|---|---|---|
| Density of states (eV⁻¹ nm⁻³) | 23.3 | 22.1 |
| Inverse compressibility (GPa) | 227 | 143 |
| Screening wave number (nm⁻¹) | 20.5 | 25.8 |
| Screening length (nm) | 0.0487 | 0.0387 |
| $\varepsilon(q,0)$ | 138 | 218 |
| Amplitude of $U$ (meV) | 7.23 | 4.58 |
| Amplitude of $\delta n/n$ | −9.27 × 10⁻⁴ | −9.30 × 10⁻⁴ |

The ratio $q_s/k_F$ = 1.47 exceeds one. Wave numbers of order $q_s$ therefore lie outside P4, and $q_s^2$ serves here as the coefficient of $1/q^2$ at long wavelength. The relative density change is below one percent, consistent with working to first order.

The two values of $\delta n$ differ by less than one percent. The reason is Eq. (5), which gives $\delta n=-(U_{\rm ext}/v_q)(1-1/\varepsilon)$: once $\varepsilon$ is large, electrostatics fixes the displaced charge. The compressibility fixes the residual potential needed to hold that charge in place, and in the model liquid this potential is 0.633 times its Thomas–Fermi value.